# Recursive Green functions and the ohmic-to-exponential crossover in rough wires

Suppose that the resistance of a narrow wire is calculated at a few short lengths and continued with a straight line. For the rough ribbon treated below, a line through the typical resistances at 35, 70 and 107 nm predicts about 50 kΩ at 570 nm. The phase-coherent ribbon has a typical resistance of about 220 kΩ there, with a sampling error of 4 % in a sample of 3450 wires; the smaller ensemble of 252 wires followed below gives 174 kΩ, with a sampling error of 13 %. A description that forgets the electron's phase every 16 nm does settle to a straight line after a curved start, and gives only 34 kΩ. The line fails through interference, so the cure is a calculation that keeps phases over the whole length, and a rule that says where the line stops being usable.

The obvious coherent calculation fails too. On a square lattice with hopping \(-t\) and on-site energy \(4t\), let \(\psi_j\) hold the amplitudes of column \(j\) and \(H_j\) be the Hamiltonian within that column. The Schrödinger equation gives

\[
\psi_{j+1}=\frac{H_j-E}{t}\,\psi_j-\psi_{j-1}.
\]

Repeated multiplication amplifies the growing evanescent solutions until rounding errors hide the slow ones. A rough edge also has missing sites, where the hopping between columns vanishes and cannot be divided out. Dense inversion of the whole wire avoids both troubles, but for \(M\) columns of \(R\) sites its work grows as \((MR)^3\). The scheme needed has work proportional to \(MR^3\), never divides by a hopping, and never propagates a growing wave.

## Replacing the leads

The wire lies between two clean semi-infinite leads of \(W\) rows with hard walls. Their transverse modes are

\[
\chi_n(y)=\sqrt{\tfrac{2}{W+1}}\,\sin(\theta_n y),\qquad \theta_n=\frac{n\pi}{W+1}.
\]

Within a column, mode \(n\) has energy \(\varepsilon_n=4t-2t\cos\theta_n\). Motion along the lead adds \(-2t\cos q_n\), so

\[
E=4t-2t\cos\theta_n-2t\cos q_n .
\]

Let \(g_n\) be the Green function at the end site of a semi-infinite lead in mode \(n\). Adding one more site leaves the lead unchanged, hence \(g_n=1/(E-\varepsilon_n-t^2g_n)\). With \(E-\varepsilon_n=-2t\cos q_n\) this becomes

\[
t^2g_n^2+2t\cos q_n\,g_n+1=0,\qquad g_n=-\frac{e^{\pm iq_n}}{t}.
\]

For an open mode the retarded solution has \(\mathrm{Im}\,g_n<0\), which selects \(e^{+iq_n}\) with \(0<q_n<\pi\). For a closed mode both roots are real, and the wave must decay into the lead, which selects \(e^{+iq_n}\) with \(\mathrm{Im}\,q_n>0\). The lead then acts on the column beside it through the self-energy

\[
\Sigma=\sum_n\chi_n\,(t^2g_n)\,\chi_n^{T}=-t\sum_n \chi_n e^{iq_n}\chi_n^{T}.
\]

## Adding one column at a time

Let column 0 be a clean column carrying the left self-energy, and let \(G^{\rm old}\) be the Green function of columns \(0\) to \(j-1\). Column \(j\) is joined by \(V=V_{j-1,j}\), which is \(-t\) between neighbouring sites that both exist and zero otherwise. The equation \((E-H)G=1\), taken in the last two columns, gives

\[
(E-H_j)G_{jj}-V^{T}G_{j-1,j}=1,\qquad G_{j-1,j}=G^{\rm old}_{j-1,j-1}VG_{jj}.
\]

Inserting the second relation into the first yields the recursion:

\[
G_{jj}=\left[E-H_j-V^{T}G^{\rm old}_{j-1,j-1}V\right]^{-1}.
\]

The same reasoning for the block that reaches back to column 0 gives

\[
G_{0j}=G^{\rm old}_{0,j-1}VG_{jj},\qquad
G_{00}=G^{\rm old}_{00}+G^{\rm old}_{0,j-1}VG_{jj}V^{T}G^{\rm old}_{j-1,0}.
\]

Each step inverts one \(R\times R\) matrix. A missing site is kept as an isolated entry \(E-4t\), harmless for \(E\neq4t\), so all columns have equal size. A last clean column, numbered \(M+1\), carries the right self-energy and closes the wire.

## From Green function to conductance

Let open mode \(n\) arrive from the left with unit amplitude. In the lead its own component is \(e^{iq_nx}+r'e^{-iq_nx}\), so \(\psi_0=1+r'\) and

\[
\psi_{-1}=e^{-iq_n}+r'e^{iq_n}=e^{iq_n}\psi_0-2i\sin q_n .
\]

In column 0 the term \(t\psi_{-1}\) splits into \(te^{iq_n}\psi_0\), which is the self-energy term, and a constant that moves to the right-hand side as a source:

\[
(E-H-\Sigma_L-\Sigma_R)\psi=iv_n\chi_n,\qquad v_n=2t\sin q_n .
\]

Here \(v_n\) is the group velocity times \(\hbar/a\), with \(a\) the lattice spacing. The solution is \(\psi=iv_nG\chi_n\). Flux is velocity times squared amplitude, so an outgoing amplitude in mode \(m\) is multiplied by \(\sqrt{v_m/v_n}\):

\[
t_{mn}=i\sqrt{v_mv_n}\;\chi_m^{T}G_{M+1,0}\chi_n,\qquad
r_{mn}=i\sqrt{v_mv_n}\;\chi_m^{T}G_{00}\chi_n-\delta_{mn}.
\]

The \(-\delta_{mn}\) removes the incident wave from \(\psi_0\). At zero temperature and small bias the conductance is \((2e^2/h)\,g\) with \(g=\sum_{mn}|t_{mn}|^2\), and the resistance is \(12.906\ \text{k}\Omega/g\).

Without roughness each mode is an infinite chain. The trial form \(Ae^{iq|x|}\) solves its equation away from the source. At the source it requires \(A(-2t\cos q+2te^{iq})=2it\sin q\,A=1\), so \(A=1/(iv)\). Then \(|t_{nn}|=|iv\,e^{iq(M+1)}/(iv)|=1\), and \(g\) equals the number \(N\) of open modes. At band edges, where \(v_n=0\), the count jumps.

## The ribbon and two checks

The example has \(a=0.8\) nm and \(W=12\), a hard-wall width of \(13\times0.8=10.4\) nm. The effective mass is 0.40 electron masses, which gives \(t=\hbar^2/(2ma^2)=0.1488\) eV, and the Fermi energy is 0.16 eV above the two-dimensional band edge. The mode equation reads \(\cos q_n=2-\cos\theta_n-E/2t\) with \(E/2t=0.538\). For \(n=4\) this gives 0.894, an open mode; for \(n=5\) it gives 1.108, a closed one. Hence \(N=4\).

At 0.02, 0.05, 0.10, 0.16 and 0.22 eV the recursion returned \(g=1,2,3,4,5\) to the eight printed decimals. These values were tested against the number of Bloch bands crossing each energy, counted by diagonalization.

For roughness, each edge moves one site outward or inward with equal probability, independently on the two sides and in every block of two columns. The rms displacement is 0.8 nm and the block length 1.6 nm. The leads keep the mean width. For one rough wire of 12 columns the recursion gives \(g=2.346960\). Direct inversion over the existing sites, with lead self-energies found by numerical decimation, gives the same digits.

Roughness does not treat the modes alike. In the continuum a mode has transverse energy \(E_n^\perp\propto n^2/D^2\) in a strip of width \(D\), so a change \(\delta D\) shifts it by \(-2E_n^\perp\,\delta D/D\), which grows as \(n^2\). Higher modes also move more slowly along the wire and spend longer at each irregularity. Both effects point the same way as the computed mean transmissions of modes 1 to 4 through 16 nm: 0.94, 0.73, 0.47 and 0.25. Halving the grid step with the same edge statistics changes single values by up to about 0.05 but keeps their order.

## Why the straight line fails

Take one mode and two scatterers with transmissions \(T_1,T_2\) and reflections \(R_i=1-T_i\). If phases are forgotten, the probabilities of all internal reflections add:

\[
T_{12}=T_1T_2(1+R_1R_2+\dots)=\frac{T_1T_2}{1-R_1R_2}.
\]

Since \(1-R_1R_2=T_1+T_2-T_1T_2\), division by \(T_1T_2\) gives

\[
\frac1{T_{12}}-1=\left(\frac1{T_1}-1\right)+\left(\frac1{T_2}-1\right).
\]

The excess resistance is additive, which is Ohm's law with a contact term. If phases are kept, amplitudes add instead:

\[
T_{12}=\frac{T_1T_2}{\left|1-\sqrt{R_1R_2}\,e^{i\phi}\right|^2}.
\]

Let \(\phi\) be uniformly distributed. With \(z=\sqrt{R_1R_2}\,e^{i\phi}\) and \(|z|<1\), the series \(\ln(1-z)=-\sum_k z^k/k\) averages to zero term by term. The denominator drops out of the mean logarithm:

\[
\langle\ln T_{12}\rangle=\langle\ln T_1\rangle+\langle\ln T_2\rangle .
\]

The logarithm is now additive, so the typical resistance grows exponentially. This is a derivation for one mode with random phases; for four modes the computation decides.

The phase-blind reference for several modes uses matrices of probabilities. Let \(T_{ab}\) be the probability of entering from the left in mode \(a\) and leaving on the right in mode \(b\), \(R\) the reflection matrix of the left face and \(R'\) that of the right face. Summing internal reflections as before gives

\[
T_{12}=T_1(1-R_2R_1')^{-1}T_2,
\]
\[
R_{12}'=R_2'+T_2^{T}R_1'(1-R_2R_1')^{-1}T_2 .
\]

The transpose describes leftward passage and follows from the symmetry of \(G\) for a real Hamiltonian. Chains were drawn from 300 segments of 16 nm. Their mean resistance becomes linear, with slope 0.0478 kΩ/nm and deviations below 0.2 % of the resistance over the second half of the chains. Writing the slope as \((h/2e^2)/(N\ell)\) defines an effective mean free path \(\ell=12.906/(4\times0.0478)\approx67\) nm. The finite set of segments leaves a sampling uncertainty of about 5 % in both numbers.

The early part is not linear. The reference rises by about 0.08 kΩ/nm between 18 and 35 nm, and the late line continued back to zero length meets the axis near 6.5 kΩ, not at the contact value \(12.906/4=3.2\) kΩ. The ribbon therefore has no clean ohmic window starting at its contacts.

## Locating the crossover

In the exponential regime \(g\) varies strongly from wire to wire, and its plain average favours the rare good conductors. The typical resistance is therefore defined by

\[
R_{\rm typ}=\frac{h}{2e^2}\,e^{-\langle\ln g\rangle},\qquad \langle-\ln g\rangle\to\frac{L}{\xi}\quad\text{for long }L .
\]

Two laws that merge smoothly have no natural boundary, so a marker must be chosen. Differentiation gives

\[
\frac{d}{dL}\frac{R}{L}=\frac{R}{L^2}\left(\frac{d\ln R}{d\ln L}-1\right).
\]

For \(R=R_c+\rho L\) with \(R_c>0\) the logarithmic slope is \(\rho L/(R_c+\rho L)<1\), and \(R/L\) falls at every length. For \(R=R_0e^{L/\xi}\) the slope is \(L/\xi\), and \(R/L\) rises beyond \(L=\xi\). The minimum of \(R_{\rm typ}/L\) thus marks where a contact resistance plus a linear term can no longer describe the local trend. It is a finite-size marker, not a phase transition.

The length \(\xi\) was found from eight wires of 6400 nm. The slope of \(-\ln g\) gives 142 nm. A second route repairs the transfer equation: the solutions are orthogonalized every two columns, and missing sites become walls of height \(1000\,t\). If the slowest growing amplitude goes as \(e^{\gamma L}\), its decaying partner carries the transmission, and \(1/\xi=2\gamma\). The slope of this growth gives 145 nm.

The second route has a trap. The last starting vector sits on the outermost row, which is walled off in the first block with probability one half. It then grows by about \(\ln1000=6.9\) per column for two columns. In twice the logarithm this adds \(\tfrac12\times2\times2\times6.9\approx14\) on average; the computed start-up excess is 15.5. The true total is \(6400/142\approx45\), so keeping the start would shorten \(\xi\) to about 106 nm. With the first 800 nm discarded, \(\xi=142\pm17\) nm.

An ensemble of 252 wires then gives \(R_{\rm typ}(L)\). The ratio \(R_{\rm typ}/L\) is 0.147 kΩ/nm at 70 nm, 0.113 at 142 nm, 0.109 at 178 nm, 0.115 at 213 nm and 0.306 at 570 nm. A cubic fit to \(\ln R_{\rm typ}\) up to \(3\xi\) puts the minimum at

\[
L_x=160\pm12\ \text{nm}\approx1.1\,\xi .
\]

The error comes from resampling whole wires with \(\xi\) and the form of the fit held fixed. The minimum is flat. The lowest of the listed values lies at 178 nm. In the sample of 3450 wires the ratio is 0.113, 0.111, 0.110, 0.110 and 0.112 kΩ/nm at 142, 160, 178, 195 and 213 nm, and the same cubic fit gives \(174\pm4\) nm. A fair reading is therefore 160 to 200 nm. The typical conductance there is about 0.7 in units of \(2e^2/h\).

Interference acts earlier than the marker suggests. The typical coherent resistance exceeds the mean phase-blind one by 1 % at 18 nm, 12 % at 70 nm, 31 % at 178 nm and a factor of about 5 at 570 nm. The sampling error of the coherent value is about 4 % at 178 nm and 13 % at 570 nm; the sample of 3450 wires keeps the 31 % at 178 nm but raises the factor at 570 nm to about 6.5. The small excesses depend on the chosen segment length: with segments of 8 or 32 nm instead of 16 nm, the reference near 64 nm is about 6 % lower or 5 % higher. The reference also replaces the joints between segments by clean cross-sections, so phase is not quite the sole difference.

The ensemble slope beyond \(1.5\,\xi\) corresponds to 182 nm, 28 % above the long-wire value. The sample of 3450 wires gives 159 nm over the same range, and 440 wires between 640 and 2560 nm give \(\xi=148\pm3\) nm, so sampling error explains most of the gap. At 570 nm the variance of \(\ln g\) is 4.4, so one standard deviation changes a single wire's resistance by a factor of about \(e^{2.1}\approx8\). The typical value does not predict an individual ribbon.

## Setting the model beside a real ribbon

The parameters are rough values for a hole-doped monolayer WSe2 ribbon. The lattice is a finite-difference grid for the effective-mass equation, not the atomic lattice, and the factor 2 in \(2e^2/h\) counts two valleys with locked spin. The hole density of a wide sheet at this Fermi energy, \(2.7\times10^{13}\ \text{cm}^{-2}\), is high. A single gate across SiO2 would need a field of about 12 MV/cm, above breakdown, so a dielectric of high permittivity, an electrolyte gate or doping is required. The Fermi energy is 0.36 of a rough spin splitting of 0.45 eV, so the split-off band stays free of holes. At the Fermi wave number, along a grid axis, the grid energy is 8.6 % below the parabola, yet the continuum thresholds of modes 4 and 5, 0.139 and 0.217 eV, also give four modes, as do masses of 0.35 and 0.45, although at 0.35 the continuum threshold of mode 4 lies only 1 meV below the Fermi energy. With unchanged edge statistics, halving the grid step raises the typical resistance by about 1 % at 70 nm and 3 % at 142 nm, with sampling errors of about 1 and 2 percentage points. At greater lengths the grid matters more: the halved step raises the typical resistance by \(14\pm3\) % at 285 nm and shortens \(\xi\) from \(148\pm3\) to \(127\pm5\) nm, so \(\xi\) is not converged in the grid step to better than about 15 %.

Clean bulk is a weak assumption. With the hole density \(p\) above, a rough mobility \(\mu\) of 500 cm²/Vs and the width \(D=10.4\) nm, bulk scattering alone gives a resistance per length \(1/(pe\mu D)\approx0.045\) kΩ/nm, about as much as the 0.048 kΩ/nm from the edges. The four modes of the ribbon hold somewhat fewer holes than a sheet of equal width, about \(2.3\times10^{13}\ \text{cm}^{-2}\), which raises the bulk value to 0.052 kΩ/nm. Adding the two roughly halves the effective mean free path; if \(\xi\) shrank in proportion, it would fall to roughly 70 nm. A computation with random site energies, uncorrelated and matched to this mobility by the lowest-order scattering rate of a wide sheet, gives even less: \(46\pm2\) nm if the rate is matched with the density of states of the parabolic band, \(57\pm2\) nm if it is matched with that of the grid, which is 16 % larger. The \(\xi\) found for rough edges alone is then 2.5 to 3 times too long for such a ribbon, and \(L_x\) should be expected to shorten as well. Phase coherence is the other weak point: for a rough coherence length of 100 nm, \(L_x\) is 1.6 to 2 times too long for the full effect, and the resistance should move towards the phase-blind line. Thermal averaging at 4 K matters less. For 24 wires of 160 nm it lowers the typical resistance from 19.4 to 18.5 kΩ, with inelastic scattering left out. With so few wires this shift is no larger than its sampling error of about 6 %. A bias well below \(kT/e=0.345\) mV is sufficient for linear response. Scattering between valleys, trigonal warping, edge states and interactions are not sized here.

For design, a line drawn through ribbons shorter than \(\xi\) should be continued beyond \(L_x\) only if the coherence length at the working temperature is well below \(\xi\). With a longer coherence length, ribbons many coherence lengths long still follow a line, but a steeper one, whose slope must be taken from ribbons of that kind. The continuation should also use the slope between ribbons that are past the curved start: the phase-blind slope here is 0.08 kΩ/nm between 18 and 35 nm but about 0.05 kΩ/nm beyond 110 nm, so the shortest ribbons would overstate the resistance of long ones. If the ribbons are coherent over their whole length, the continuation should stop near \(L_x\): the line through the typical resistances at 35, 70 and 107 nm is 3 % too low at 178 nm, 11 % at 213 nm and 25 % at 285 nm, with sampling errors of about 3, 4 and 5 percentage points. The sample of 3450 wires gives 4, 9 and 23 %, each to about one percentage point. The rule concerns typical values over many ribbons: with only one ribbon measured at each length, the line misses the resistance at 178 nm by more than half its value in about one case in three. The values of the main ensemble are in the numerical output below.

## Computed results

```
Hole mass (rough): 0.40 m_e; Fermi energy: 0.16 eV
Grid step: 0.8 nm; hopping: 0.1488 eV
Rows: 12; hard-wall width: 10.4 nm
Edge rms: 0.8 nm; block: 1.6 nm
2D hole density: 2.67e+13 cm^-2
Resistance quantum h/2e^2: 12.906 kOhm
Clean E=0.02 eV: g=1.00000000 (2e^2/h), bands=1
Clean E=0.05 eV: g=2.00000000 (2e^2/h), bands=2
Clean E=0.10 eV: g=3.00000000 (2e^2/h), bands=3
Clean E=0.16 eV: g=4.00000000 (2e^2/h), bands=4
Clean E=0.22 eV: g=5.00000000 (2e^2/h), bands=5
12-column rough wire, recursive g: 2.346960 (2e^2/h)
Same wire, direct inversion g: 2.346960 (2e^2/h)
Largest flux error: 5.6e-15
Segment length: 16.0 nm
Segment transmission, modes 1..4: 0.936 0.733 0.467 0.248
Long wires: 8, each 6400 nm
Start-up excess in twice the log growth: 15.5
xi, Green-function slope: 142 nm
xi, transfer-matrix slope: 145 nm
xi, aligned transfer growth: 142 +/- 17 nm
xi, ensemble slope beyond 1.5 xi: 182 nm
Ensemble wires: 252
Crossover length: 160 +/- 12 nm
Crossover length / xi: 1.13
Incoherent slope: 0.0478 kOhm/nm
Largest deviation from line: 0.11 %
Mean free path from slope: 67.4 nm
xi / (N * mean free path): 0.53
L (nm) | R typical (kOhm) | R incoherent (kOhm) | R typ/L (kOhm/nm)
17.6 | 5.66 | 5.61 | 0.3213
35.2 | 7.37 | 7.00 | 0.2094
70.4 | 10.33 | 9.20 | 0.1467
107.2 | 13.18 | 11.21 | 0.1229
142.4 | 16.05 | 13.05 | 0.1127
177.6 | 19.43 | 14.86 | 0.1094
212.8 | 24.44 | 16.54 | 0.1149
284.8 | 36.73 | 20.04 | 0.1290
427.2 | 76.43 | 26.88 | 0.1789
569.6 | 174.03 | 33.74 | 0.3055
Variance of ln g at longest L: 4.38
Mean of -ln g at longest L: 2.60
24 wires, L=160.0 nm, 0 K: 19.42 kOhm
Same wires, thermal average 4 K: 18.50 kOhm
kT at 4 K: 0.345 meV; E_F/kT at 300 K: 6.2
Grid energy error along axis at k_F: -8.6 %
Bulk mean free path at 500 cm2/Vs (rough): 43 nm
Modes for mass 0.35 and 0.45 m_e: 4, 4
E_F / spin splitting of 0.45 eV (rough): 0.36
Crossover / phase length of 100 nm (rough): 1.60
Field for eV=kT at 4 K over crossover: 2.2e-05 MV/cm
```
